# Film modulus and thermal expansion from stress slopes on two wafers

## The question

A 500 nm film of amorphous silicon nitride is deposited from a plasma at 570 K, in one run, on a silicon wafer (a) and a gallium arsenide wafer (b). Both are (001) wafers, 500 µm thick and 100 mm in diameter. The film stress is then obtained from wafer curvature between 300 and 500 K. On each wafer the heating and cooling data fall on the same straight line, within a scatter of a few MPa. Tension counts as positive. The slopes \(S=d\sigma/dT\) are

\[
S_a=0.20\ \text{MPa/K},\qquad S_b=0.66\ \text{MPa/K}.
\]

At 400 K, the middle of the range, the wafers have linear expansion coefficients \(\alpha_a=3.2\) and \(\alpha_b=6.1\) ppm/K. The slopes are round illustrative data, and the material parameters here and below are rough typical values.

The film is linearly elastic and isotropic, with Young's modulus \(E\), Poisson's ratio \(\nu\) and expansion coefficient \(\alpha_f\), the same on both wafers. Until part (f) it is taken to be so thin that the strain it causes in the wafer is negligible beside its own, and until part (g) all moduli are constant.

## (a) Derive the slope

**Relate \(S\) to the elastic constants and the expansion coefficients. What do the signs of the data say about \(\alpha_f\)?**

The top surface is free, so \(\sigma_{zz}=0\), and in the plane \(\sigma_{xx}=\sigma_{yy}=\sigma\). Hooke's law gives the in-plane elastic strain

\[
\varepsilon=\frac{\sigma_{xx}-\nu(\sigma_{yy}+\sigma_{zz})}{E}=\frac{(1-\nu)\sigma}{E},
\]

hence

\[
\sigma=M\varepsilon,\qquad M=\frac{E}{1-\nu}.
\]

\(M\) is the biaxial modulus. It exceeds \(E\) for positive \(\nu\), because tension along \(y\) tends to shrink the film along \(x\), and extra stress is needed to hold it out.

Let the film have elastic strain \(\varepsilon_g\), left by growth, at a reference temperature \(T_0\). On heating to \(T\) the wafer stretches by \(\alpha_s(T-T_0)\), and the bonded film must follow. A free film would have stretched by \(\alpha_f(T-T_0)\). The difference is elastic strain:

\[
\sigma=M\left[\varepsilon_g+(\alpha_s-\alpha_f)(T-T_0)\right].
\]

Differentiation removes the constant growth strain:

\[
S=M(\alpha_s-\alpha_f).
\]

Since \(M>0\), a positive slope means that the wafer expands more than the film. Both slopes are positive, so \(\alpha_f\) lies below 3.2 ppm/K.

## (b) Is one wafer enough?

**Show that the silicon slope alone fits both a film with \(M=100\) GPa and one with \(M=200\) GPa. What slope would each have on gallium arsenide?**

The silicon slope is one equation in two unknowns. For any chosen \(M\) it is satisfied by \(\alpha_f=\alpha_a-S_a/M\). Since 1 MPa/K divided by 1 GPa is \(10^{-3}\) per kelvin, or 1000 ppm/K,

\[
M=100\ \text{GPa}:\quad \alpha_f=3.2-\frac{0.20\times1000}{100}=1.2\ \text{ppm/K},
\]

\[
M=200\ \text{GPa}:\quad \alpha_f=3.2-\frac{0.20\times1000}{200}=2.2\ \text{ppm/K}.
\]

On gallium arsenide the slopes would be

\[
100\,(6.1-1.2)/1000=0.49\ \text{MPa/K},\qquad
200\,(6.1-2.2)/1000=0.78\ \text{MPa/K}.
\]

The second wafer separates the two films. The measured 0.66 MPa/K lies between these values, so the modulus lies between 100 and 200 GPa.

## (c) Solve for both unknowns

**Find \(M\) and \(\alpha_f\), first in symbols and then in numbers. When does the solution fail? What happens if the film thickness used to obtain the stress was wrong?**

The two equations are

\[
S_a=M(\alpha_a-\alpha_f),\qquad S_b=M(\alpha_b-\alpha_f).
\]

Subtracting the first from the second cancels \(M\alpha_f\):

\[
M=\frac{S_b-S_a}{\alpha_b-\alpha_a}.
\]

To eliminate \(M\) instead, multiply the second equation by \(\alpha_a\), the first by \(\alpha_b\), and subtract. The products \(\alpha_a\alpha_b\) cancel:

\[
S_b\alpha_a-S_a\alpha_b=M\alpha_f(\alpha_b-\alpha_a)=\alpha_f(S_b-S_a),
\]

\[
\alpha_f=\frac{S_b\alpha_a-S_a\alpha_b}{S_b-S_a}.
\]

The numbers are

\[
M=\frac{0.46\ \text{MPa/K}}{2.9\times10^{-6}\ \text{K}^{-1}}=158.6\ \text{GPa},
\]

\[
\alpha_f=\frac{0.66\times3.2-0.20\times6.1}{0.46}=\frac{0.892}{0.46}=1.939\ \text{ppm/K}.
\]

Put back into the slope equation, they give \(158.6\times1.261/1000=0.20\) and \(158.6\times4.161/1000=0.66\) MPa/K, as they should. The algebra contains no physical constant and holds unchanged in atomic units. In units based on the electronvolt, \(M=0.990\) eV/Å\(^3\), and \(\alpha_f=0.0225\) per eV of \(k_BT\).

On a graph of \(S\) against \(\alpha_s\), the two wafers are two points on a straight line. Its gradient is \(M\), and it crosses zero at \(\alpha_s=\alpha_f\), where, for constant expansion coefficients, a wafer would leave the film stress independent of temperature.

The solution fails if \(\alpha_a=\alpha_b\), for then the two equations are the same. With real data it also loses its accuracy for a very compliant film: as \(M\to0\) both slopes vanish, and \(\alpha_f\) becomes the ratio of two small differences.

Curvature gives the force per width in the film, and division by the thickness gives the stress. If the thickness is wrong by the same fraction on both wafers, both slopes are multiplied by a common factor. This factor passes into \(M\) but cancels from \(\alpha_f\). An error on one wafer only, in film thickness, wafer thickness or wafer modulus, does not cancel: a slope 5 % too large on silicon alone gives 155.2 GPa and 1.847 ppm/K, and on gallium arsenide alone 170.0 GPa and 2.024 ppm/K. If both slopes were 5 % larger, \(M\) would become 166.6 GPa and \(\alpha_f\) would stay at 1.939 ppm/K.

## (d) Uncertainty

**Each slope has an independent standard uncertainty \(u_S=0.02\) MPa/K, and each wafer expansion coefficient one of \(u_\alpha=0.1\) ppm/K. Find the uncertainties of \(M\) and \(\alpha_f\). Which slope matters more for \(\alpha_f\)?**

Write \(D=S_b-S_a\) and \(\Delta=\alpha_b-\alpha_a\), so that \(M=D/\Delta\). To first order, a change in either slope changes \(M\) by \(\pm\delta S/\Delta\), and a change in either expansion coefficient changes it by \(\pm M\,\delta\alpha/\Delta\). Independent contributions add in squares:

\[
u_M^2=\frac{2u_S^2}{\Delta^2}+\frac{2M^2u_\alpha^2}{\Delta^2}=(9.8\ \text{GPa})^2+(7.7\ \text{GPa})^2,
\]

so \(u_M=12.4\) GPa.

For \(\alpha_f=(S_b\alpha_a-S_a\alpha_b)/D\) the quotient rule, with \(\partial D/\partial S_a=-1\) and \(\partial D/\partial S_b=1\), gives

\[
\frac{\partial\alpha_f}{\partial S_a}=\frac{-\alpha_b+\alpha_f}{D},\qquad
\frac{\partial\alpha_f}{\partial S_b}=\frac{\alpha_a-\alpha_f}{D}.
\]

The expansion coefficients enter the numerator alone:

\[
\frac{\partial\alpha_f}{\partial\alpha_a}=\frac{S_b}{D},\qquad
\frac{\partial\alpha_f}{\partial\alpha_b}=-\frac{S_a}{D}.
\]

The slopes contribute

\[
\frac{4.161}{0.46}\times0.02=0.181\ \text{ppm/K (silicon)},
\]

\[
\frac{1.261}{0.46}\times0.02=0.055\ \text{ppm/K (gallium arsenide)},
\]

together 0.189 ppm/K. The expansion coefficients contribute

\[
\frac{\sqrt{0.66^2+0.20^2}}{0.46}\times0.1=0.150\ \text{ppm/K}.
\]

The total is 0.241 ppm/K. The result is therefore \(M=159\pm12\) GPa and \(\alpha_f=1.9\pm0.2\) ppm/K.

The silicon slope matters more, by the ratio \(4.161/1.261=3.3\). The zero crossing lies outside the interval between the two wafers, so the line is extrapolated past the silicon point. If \(\alpha_f\) lay between \(\alpha_a\) and \(\alpha_b\), the slopes would have opposite signs and the crossing would be interpolated. Since \(D=M\Delta\), an error \(\delta S\) in one slope would then move \(\alpha_f\) by less than \(\delta S/M\). Here the silicon error is magnified to \((4.161/2.9)\,\delta S/M=1.4\,\delta S/M\).

## (e) Which expansion coefficient?

**At 300 K the wafers have \(\alpha_a=2.6\) and \(\alpha_b=5.7\) ppm/K. Show why the 400 K values belong in the formula, and find the error made with the 300 K values.**

Let \(t=T-400\) K, and let the wafer's expansion coefficient vary linearly, \(\alpha_s=\bar\alpha_s+\alpha_s't\). Integrating the mismatch from \(t=0\) gives

\[
\sigma(t)=\sigma_{\rm mid}+M\left[(\bar\alpha_s-\alpha_f)t+\tfrac12\alpha_s't^2\right].
\]

For temperatures placed symmetrically about 400 K, \(\sum t=0\), and the least-squares slope is \(\sum t\sigma/\sum t^2\). The constant contributes \(\sum t=0\) and the quadratic term \(\sum t^3=0\). What remains is \(M(\bar\alpha_s-\alpha_f)\), with the mid-range value. A linear variation of \(\alpha_f\) drops out in the same way, so the \(\alpha_f\) found is also the value at 400 K. The argument is exact only for a linear variation. The expansion of real silicon rises more slowly above 400 K than below, which lowers the value seen by the fit by about 0.03 ppm/K. Taken alone, this would lower \(\alpha_f\) by about 0.04 ppm/K and \(M\) by about 1.5 GPa, well inside the uncertainties of part (d).

With the 300 K values,

\[
M=\frac{0.46\times1000}{3.1}=148.4\ \text{GPa},\qquad
\alpha_f=2.6-\frac{0.20\times1000}{148.4}=1.252\ \text{ppm/K}.
\]

Relative to the results of part (c), \(M\) is 6 % too low and \(\alpha_f\) 35 % too low. The modulus depends on the gap between the wafers, which changes little, from 2.9 to 3.1 ppm/K. The film's expansion is measured from the silicon value, and that has moved by 0.6 ppm/K.

## (f) Finite thickness

**The stress was obtained from the curvature \(\kappa\) by Stoney's formula, \(\sigma=M_sH^2\kappa/(6h)\), with film thickness \(h\), wafer thickness \(H\) and wafer biaxial modulus \(M_s\). Find the correction to the slope to first order in \(\eta=h/H\). Take \(M_s=180\) GPa for silicon and 124 GPa for gallium arsenide.**

Let the film carry a tensile force \(N\) per width. With no outside load, the wafer carries \(-N\). Take \(\kappa>0\) when the film side is concave, so that the strain falls with height at the rate \(\kappa\). The two forces act at mid-planes a distance \((H+h)/2\) apart, and their moment is balanced by the bending of the layers:

\[
\frac{N(H+h)}{2}=\frac{\kappa\,(M_sH^3+Mh^3)}{12}.
\]

The film's own bending term is of relative order \(\eta^3\) and is dropped:

\[
\kappa=\frac{6N}{M_sH^2}(1+\eta).
\]

Next, the strains must match at the interface. For a mismatch produced by a temperature change \(\delta T\), the top of the wafer and the bottom of the film give

\[
\alpha_s\delta T-\frac{N}{M_sH}-\frac{\kappa H}{2}=\alpha_f\delta T+\frac{N}{Mh}+\frac{\kappa h}{2}.
\]

Put \(m=M/M_s\), so that \(N/(M_sH)=m\eta\,N/(Mh)\). To the order needed, \(\kappa(H+h)/2=3N/(M_sH)=3m\eta\,N/(Mh)\). Collecting terms,

\[
(\alpha_s-\alpha_f)\delta T=\frac{N}{Mh}(1+m\eta+3m\eta).
\]

The mean film stress \(N/h\) is thus reduced by the factor \(1-4m\eta\): the wafer yields a little, one quarter of this by compression and three quarters by bending. Stoney's formula returns

\[
\frac{M_sH^2\kappa}{6h}=\frac Nh(1+\eta)=M(\alpha_s-\alpha_f)\delta T\,(1+\eta-4m\eta).
\]

Here \(\eta=10^{-3}\). The factors are \(1+0.001-0.00352=0.99748\) on silicon and \(1+0.001-0.00512=0.99588\) on gallium arsenide. Dividing the measured slopes by them gives \(M=159.4\) GPa and \(\alpha_f=1.942\) ppm/K, changes far below the uncertainties of part (d).

A numerical solution of force and moment balance in the layered plate supports this. For a film with \(M=150\) GPa and \(\alpha_f=2.4\) ppm/K on these wafers, the formulas of part (c) return \(M\) too low by 0.424 % at \(\eta=10^{-3}\) and by 0.0425 % at \(\eta=10^{-4}\). The error is proportional to thickness, as a first-order correction must be.

## (g) Softening on heating

**The moduli fall with temperature at rates \(b=d\ln M/dT\) of \(-5\times10^{-5}\) (film), \(-7\times10^{-5}\) (silicon) and \(-1\times10^{-4}\) (gallium arsenide) per kelvin. Stoney's formula was used with the fixed 400 K wafer modulus. The film stress at 570 K was 300 MPa on both wafers. Correct the results.**

With \(\sigma=M(T)\,\varepsilon(T)\), the product rule at 400 K gives

\[
\frac{d\sigma}{dT}=M(\alpha_s-\alpha_f)+b_f\,\sigma_{\rm mid}.
\]

A softer wafer bends more under the same film force. The fixed modulus therefore yields an apparent stress \(\sigma\,M_s(400\ \text{K})/M_s(T)\), whose slope contains the further term \(-b_s\sigma_{\rm mid}\). Together,

\[
S=M(\alpha_s-\alpha_f)+\sigma_{\rm mid}(b_f-b_s).
\]

The growth stress, which dropped out in part (a), now returns. If the measured lines continue up to 570 K, the stresses at 400 K are \(300-0.20\times170=266\) MPa on silicon and \(300-0.66\times170=188\) MPa on gallium arsenide. The extra slopes in MPa/K are

- silicon: \(-0.0133\) from the film, \(+0.0186\) from the wafer;
- gallium arsenide: \(-0.0094\) from the film, \(+0.0188\) from the wafer.

Removing the wafer terms alone leaves \(M\) at 158.6 GPa and raises \(\alpha_f\) to 2.056 ppm/K. With the rounded rates used here the two wafer terms are nearly equal, so they almost cancel from the slope difference that fixes \(M\), but they shift the whole line and its zero crossing by about \(0.0187\times1000/158.6=0.12\) ppm/K. Removing all four terms gives \(M=157.2\) GPa and \(\alpha_f=1.962\) ppm/K. The small net change rests on a partial cancellation between film and wafer, which these rough rates do not guarantee in another case. The last digits carry little weight: a gallium arsenide rate of \(-1.2\times10^{-4}\) per kelvin gives about 156 GPa and 1.95 ppm/K, and the thermal change of \(h\) and \(H\), neglected here, moves \(M\) by a further few tenths of a GPa.

## (h) Does the film crack?

**Estimate the energy released per area of crack at the highest stress of the curvature measurement, with \(\nu=0.25\). Assume that a crack through the film relieves a strip of total width \(4h\). Does heating or cooling bring the film nearer to cracking?**

Before cracking, the elastic energy density is \(\tfrac12(\sigma\varepsilon+\sigma\varepsilon)=\sigma^2/M\). A crack along \(y\) removes \(\sigma_{xx}\), while the wafer holds \(\varepsilon_{yy}=\sigma/M\) fixed. The remaining stress is \(\sigma_{yy}=E\sigma/M=(1-\nu)\sigma\), with energy density \((1-\nu)\sigma^2/(2M)\). The density released is

\[
\frac{\sigma^2}{M}-\frac{(1-\nu)\sigma^2}{2M}=\frac{(1+\nu)\sigma^2}{2M}.
\]

Per unit length, the strip has volume \(4h\times h\) and the crack has area \(h\). Therefore

\[
G\approx4h\,\frac{(1+\nu)\sigma^2}{2M}=\frac{2(1+\nu)\sigma^2h}{M}.
\]

The assumed width makes this an order-of-magnitude estimate. The straight lines of part (g) neglect the rise of the wafer's expansion with temperature, which here overstates the stress at 500 K by less than 10 MPa. They give \(300-0.20\times70=286\) MPa on silicon and 254 MPa on gallium arsenide. The larger value gives

\[
G\approx\frac{2\times1.25\times(2.86\times10^8)^2\times5\times10^{-7}}{1.586\times10^{11}}=0.64\ \text{J/m}^2.
\]

The energy needed depends on the recipe: a toughness of 0.7 to 1.5 MPa m\(^{1/2}\) corresponds to about 4 to 18 J/m\(^2\) for this film, so cracking is not expected. At fixed stress \(G\) grows in proportion to \(h\), and at the low end of that range a film about six times thicker would be at risk. Because the slopes are positive, heating towards the deposition temperature raises the tension, and cooling lowers it. A film with \(\alpha_f>\alpha_s\) would behave the other way round.

## (i) Compare with a real film

**Which assumption is most doubtful in practice, and how much does it matter?**

Plasma-deposited nitride varies widely with its recipe and hydrogen content. A biaxial modulus between 100 and 250 GPa and an expansion of a few ppm/K or less are roughly typical, and the values found here lie in that regime. The most doubtful assumption is that both wafers carry the same film, since their surfaces and their temperatures during growth can differ. Suppose the film on gallium arsenide were 5 % stiffer, with \(\alpha_f\) unchanged. Then \(S_b\) would be too high by about 0.03 MPa/K for the silicon film. By the derivatives of part (d), \(M\) would come out too high by about \(0.031\times1000/2.9\approx11\) GPa and \(\alpha_f\) by about 0.09 ppm/K. The first is comparable with the stated uncertainty; the second is somewhat over a third of it. Loss of hydrogen or densification would also add stress that is not thermoelastic. Agreement between heating and cooling lines argues against such a change during the curvature measurement, but does not show that the two films are alike.

The wafer bow, \(\kappa d^2/8\) for diameter \(d\), is about 22 µm on silicon and 23 µm on gallium arsenide at 400 K. This is under 5 % of the wafer thickness, so the small-deflection plate theory behind Stoney's formula is adequate here. The large-deflection correction to the slopes is about 0.1 to 0.3 %, of the same size as the thickness correction of part (f), and changes \(M\) by less than 0.5 GPa. The remaining values are listed in the numerical output.

## Computed values

```
Range 300 to 500 K, middle 400 K
Slope on Si 0.20, on GaAs 0.66 MPa/K
Mid-range alpha: Si 3.2, GaAs 6.1 ppm/K
Slope difference 0.46 MPa/K, alpha gap 2.9 ppm/K
RESULT: M 158.6 GPa, alpha_f 1.939 ppm/K
M = 0.990 eV/angstrom^3
alpha_f = 0.0225 per eV of k_B T
Input uncertainties: slope 0.02 MPa/K, alpha 0.1 ppm/K
u(M): slopes 9.8, alphas 7.7, total 12.4 GPa
u(alpha_f): Si slope 0.181, GaAs slope 0.055 ppm/K
u(alpha_f): slopes 0.189, alphas 0.150, total 0.241 ppm/K
Rival film: M 100.0 GPa, alpha_f 1.200 ppm/K
  plate slopes: Si 0.200, GaAs 0.490 MPa/K
Rival film: M 200.0 GPa, alpha_f 2.200 ppm/K
  plate slopes: Si 0.200, GaAs 0.780 MPa/K
Both slopes 5 % too large: M 166.6 GPa, alpha_f 1.939 ppm/K
300 K alpha: Si 2.6, GaAs 5.7 ppm/K
With 300 K alphas (wrong): M 148.4 GPa, alpha_f 1.252 ppm/K
Film 500 nm, wafers 500 um, eta 1.0e-03
Wafer moduli: Si 180, GaAs 124 GPa
Stoney factors: Si 0.99748, GaAs 0.99588
Corrected for thickness: M 159.4 GPa, alpha_f 1.942 ppm/K
Deposition 570 K, stress there 300 MPa
Stress at mid-range: Si 266.0, GaAs 187.8 MPa
d ln M/dT: film -5e-05, Si -7e-05, GaAs -1e-04 per K
Film softening slope: Si -0.0133, GaAs -0.0094 MPa/K
Wafer softening slope: Si 0.0186, GaAs 0.0188 MPa/K
Corrected for wafer softening only: M 158.6 GPa, alpha_f 2.056 ppm/K
Corrected for both softenings: M 157.2 GPa, alpha_f 1.962 ppm/K
Bow of 100 mm wafer at mid-range: Si 22.2, GaAs 22.7 um
Peak stress in run 286 MPa, film nu 0.25
Crack energy release estimate 0.64 J/m^2
Recovery error at eta 1e-3: M -0.424 %, alpha_f -0.064 %
Recovery error at eta 1e-4: M -0.0425 %, alpha_f -0.0064 %
```
